# Does lowering the dose cancel uniform flare in lithography?: a numerical check

```python
# Result under test: uniform flare turns an image I(x) into
#   I_F(x) = (1-F) I(x) + F rho,
# F = flare fraction, rho = mean brightness of the surroundings.
# Resetting the dose puts the edge x_e back, but the log-slope there is
#   r = (1-F) I_e / ((1-F) I_e + F rho),  I_e = I(x_e),
# times its flare-free value. The restoring dose ratio is r/(1-F).
# The dose falls if rho > I_e and rises if rho < I_e.
# Lengths are in nm, doses in mJ/cm2; a large clear area has intensity 1.
import numpy as np
from scipy.optimize import brentq
from scipy.constants import h, c

wavelength, aperture, coherence = 248.0, 0.68, 0.6
pitch, linewidth = 540.0, 180.0
flare, threshold = 0.05, 8.0
kernel_width = 5000.0
edge = linewidth / 2
order_step = wavelength / (pitch * aperture)   # in units of pupil radius
orders = np.arange(-2, 3)
assert 3 * order_step > 1 + coherence          # higher orders never pass


def source_points(n):
    s = coherence * (2 * (np.arange(n) + 0.5) / n - 1)
    sx, sy = np.meshgrid(s, s)
    keep = sx**2 + sy**2 <= coherence**2
    return sx[keep], sy[keep]


def mask_order(n):
    if n == 0:
        return 1 - linewidth / pitch
    return -np.sin(np.pi * n * linewidth / pitch) / (np.pi * n)


def harmonics(n, defocus=0.0, resist_index=None):
    """Cosine coefficients of the image, summed over source points."""
    sx, sy = source_points(n)
    fields, angles = [], []
    for m in orders:
        fx = sx + m * order_step
        radius2 = fx**2 + sy**2
        root = np.sqrt(1 - aperture**2 * np.minimum(radius2, 1))
        phase = 2 * np.pi * defocus / wavelength * root
        fields.append(mask_order(m) * (radius2 <= 1) * np.exp(1j * phase))
        if resist_index is not None:
            angles.append(np.arcsin(aperture * fx / resist_index))
    coef = np.zeros(5)
    for i in range(5):
        for j in range(i + 1):
            term = (fields[i] * fields[j].conj()).real
            if resist_index is not None:   # unpolarised, in-plane estimate
                term = term * (1 + np.cos(angles[i] - angles[j])) / 2
            coef[i - j] += term.mean()
    return coef


def make_image(coef):
    def image(x):
        x = np.asarray(x, dtype=float)
        total = coef[0] + 0 * x
        for k in range(1, 5):
            total = total + 2 * coef[k] * np.cos(2 * np.pi * k * x / pitch)
        return total
    return image


def log_slope(profile, x=edge, step=0.1):
    return float(np.log(profile(x + step) / profile(x - step)) / (2 * step))


def printed_width(dose, profile):
    return 2 * brentq(lambda x: dose * float(profile(x)) - threshold, 1, 200)


def dose_for_width(width, profile, guess):
    return brentq(lambda d: printed_width(d, profile) - width,
                  0.7 * guess, 1.4 * guess)


# Flare-free image and its checks
coef = harmonics(600)
image = make_image(coef)
slope0 = log_slope(image)
mesh_shift = abs(log_slope(make_image(harmonics(300))) / slope0 - 1)
assert mesh_shift < 3e-3

# Check 1: filter a pixel mask by FFT, same coarse source
pixel_x = np.arange(540) + 0.5 - 270
spectrum = np.fft.fft((np.abs(pixel_x) > edge).astype(float))
index = np.fft.fftfreq(540, 1 / 540)
sx, sy = source_points(21)
pixel_image = np.zeros(540)
for a, b in zip(sx, sy):
    passed = (a + index * order_step)**2 + b**2 <= 1
    pixel_image += np.abs(np.fft.ifft(spectrum * passed))**2 / len(sx)
fft_difference = np.max(np.abs(pixel_image
                               - make_image(harmonics(21))(pixel_x)))
assert fft_difference < 1e-3


# Check 2: mean brightness from the overlap area of source and pupil discs
def passed_fraction(d):
    s = coherence
    p1 = np.arccos((d*d + 1 - s*s) / (2*d))
    p2 = s*s * np.arccos((d*d + s*s - 1) / (2*d*s))
    p3 = 0.5 * np.sqrt((-d+1+s) * (d+1-s) * (d-1+s) * (d+1+s))
    return (p1 + p2 - p3) / (np.pi * s*s)


mean_analytic = mask_order(0)**2 + sum(
    2 * mask_order(m)**2 * passed_fraction(m * order_step) for m in (1, 2))
assert abs(mean_analytic - coef[0]) < 5e-4


# Flare from its definition: explicit convolution with a wide kernel
def make_flared(fraction, half_extent):
    step = 5.0
    n = int(round(2 * half_extent / step))
    v = (np.arange(n) + 0.5) * step - half_extent
    layout = image(v)

    def background(x):
        u = np.asarray(x, dtype=float)[..., None] - v
        kernel = np.exp(-u**2 / (2 * kernel_width**2))
        kernel = kernel / (kernel_width * np.sqrt(2 * np.pi))
        return np.sum(kernel * layout, axis=-1) * step

    def flared(x):
        return (1 - fraction) * image(x) + fraction * background(x)
    return flared, background


def slope_factor(edge_intensity, surroundings, fraction=flare):
    direct = (1 - fraction) * edge_intensity
    return direct / (direct + fraction * surroundings)


edge_intensity = float(image(edge))
dose0 = threshold / edge_intensity
assert abs(printed_width(dose0, image) - linewidth) < 1e-6

flared, background = make_flared(flare, 10 * kernel_width)
samples = np.linspace(0, pitch / 2, 28)
flare_ripple = np.ptp(background(samples))
assert flare_ripple < 1e-6
assert np.max(np.abs(background(samples) - coef[0])) < 1e-6
rho = coef[0]
assert rho > edge_intensity

width_uncorrected = printed_width(dose0, flared)
assert width_uncorrected < linewidth
dose1 = dose_for_width(linewidth, flared, dose0)
slope1 = log_slope(flared)
r = slope_factor(edge_intensity, rho)
assert dose1 < dose0
assert abs(dose1 / dose0 - edge_intensity
           / ((1 - flare) * edge_intensity + flare * rho)) < 1e-6
assert abs(slope1 / slope0 - r) < 1e-5
assert abs(slope1 / slope0 - (1 - flare) * dose1 / dose0) < 1e-5

# Whole exposure profile is pulled towards threshold by the same factor
exposure0 = dose0 * image(samples)
exposure1 = dose1 * flared(samples)
assert np.max(np.abs((exposure1 - threshold)
                     - r * (exposure0 - threshold))) < 1e-4


# Dose window for +-10 percent linewidth, from printed widths
def dose_window(profile, guess):
    low = dose_for_width(1.1 * linewidth, profile, guess)
    high = dose_for_width(0.9 * linewidth, profile, guess)
    return np.log(high / low)


window0 = dose_window(image, dose0)
window1 = dose_window(flared, dose1)
assert abs(window0 / (0.1 * linewidth * slope0) - 1) < 0.03
assert abs(window1 / (0.1 * linewidth * slope1) - 1) < 0.03
assert abs(window1 / window0 / r - 1) < 0.02

# Narrow grating strip in dark surroundings, lines much longer than the
# flare kernel width: dose must rise, slope still falls
patch_half = 3 * pitch
flared_dark, background_dark = make_flared(flare, patch_half)
rho_dark = float(background_dark(edge))
assert rho_dark < edge_intensity
width_dark = printed_width(dose0, flared_dark)
dose_dark = dose_for_width(linewidth, flared_dark, dose0)
slope_dark = log_slope(flared_dark)
assert width_dark > linewidth and dose_dark > dose0 and slope_dark < slope0
assert abs(slope_dark / slope0
           - slope_factor(edge_intensity, rho_dark)) < 1e-4

# Sizes of neglected effects, rough typical inputs
blur, defocus, resist_index = 25.0, 200.0, 1.7
absorbed, reflectance = 0.15, 0.005
k = np.arange(5)
blurred = coef * np.exp(-2 * (np.pi * k * blur / pitch)**2)
variants = [("blur", blurred),
            ("defocus", harmonics(600, defocus=defocus)),
            ("polarisation", harmonics(600, resist_index=resist_index))]
variant_results = []
for name, cf in variants:
    im = make_image(cf)
    variant_results.append((name, log_slope(im),
                            slope_factor(float(im(edge)), cf[0])))
more_flare, _ = make_flared(flare + 0.01, 10 * kernel_width)
width_more_flare = printed_width(dose1, more_flare)
bottom_edge = brentq(lambda x: float(image(x))
                     - edge_intensity / (1 - absorbed), 1, 200)
standing_period = wavelength / (2 * resist_index)
swing = 2 * np.sqrt(reflectance) * np.exp(
    -2 * (np.pi * blur / standing_period)**2)
photon_energy = h * c / (wavelength * 1e-9)
photons = threshold * 1e-3 / 1e14 / photon_energy     # per nm2
noise = 1 / np.sqrt(photons * absorbed * 4 * np.pi * blur**2)
noise0 = noise / variant_results[0][1]
noise1 = noise0 / variant_results[0][2]

print(f"wavelength {wavelength:.0f} nm, NA {aperture}, sigma {coherence}")
print(f"linewidth {linewidth:.0f} nm, pitch {pitch:.0f} nm")
print(f"flare fraction F = {flare:.2f}")
print(f"flare kernel width = {kernel_width/1000:.1f} um")
print(f"threshold dose = {threshold:.1f} mJ/cm2")
print(f"edge intensity I_e = {edge_intensity:.4f}")
print(f"mean brightness rho = {rho:.4f}")
print(f"rho from disc overlap = {mean_analytic:.4f}")
print(f"FFT image, largest difference = {fft_difference:.1e}")
print(f"source mesh, relative slope shift = {mesh_shift:.1e}")
print(f"flare background ripple = {flare_ripple:.1e}")
print(f"edge intensity with flare = {float(flared(edge)):.4f}")
print(f"flare-free dose D0 = {dose0:.2f} mJ/cm2")
print(f"linewidth, flare, dose D0 = {width_uncorrected:.2f} nm")
print(f"restoring dose D1 = {dose1:.2f} mJ/cm2")
print(f"dose ratio D1/D0 = {dose1/dose0:.4f}")
print(f"linewidth, flare, dose D1 = {printed_width(dose1, flared):.2f} nm")
print(f"log-slope without flare = {slope0*1000:.2f} 1/um")
print(f"log-slope with flare at x_e = {slope1*1000:.2f} 1/um")
print(f"slope ratio, simulated = {slope1/slope0:.4f}")
print(f"slope ratio r, formula = {r:.4f}")
print(f"line centre exposure, no flare = {exposure0[0]:.2f} mJ/cm2")
print(f"line centre exposure, corrected = {exposure1[0]:.2f} mJ/cm2")
print(f"space centre exposure, no flare = {exposure0[-1]:.2f} mJ/cm2")
print(f"space centre exposure, corrected = {exposure1[-1]:.2f} mJ/cm2")
print(f"log dose window, no flare = {window0:.4f}")
print(f"log dose window, corrected = {window1:.4f}")
print(f"window ratio = {window1/window0:.4f}")
print(f"dark case: patch half-width = {patch_half/1000:.2f} um")
print(f"dark case: rho = {rho_dark:.4f}")
print(f"dark case: linewidth at D0 = {width_dark:.2f} nm")
print(f"dark case: restoring dose = {dose_dark:.2f} mJ/cm2")
print(f"dark case: dose ratio = {dose_dark/dose0:.4f}")
print(f"dark case: slope ratio = {slope_dark/slope0:.4f}")
print(f"inputs: blur {blur:.0f} nm, defocus {defocus:.0f} nm")
print(f"inputs: resist index {resist_index}, absorbed {absorbed:.2f}")
print(f"input: substrate reflectance = {reflectance:.3f}")
for name, slope, factor in variant_results:
    print(f"{name}: flare-free slope {slope*1000:.2f} 1/um, r {factor:.4f}")
print(f"linewidth at D1 if F = {flare+0.01:.2f}: {width_more_flare:.2f} nm")
print(f"absorption: bottom edge shift = {bottom_edge-edge:.2f} nm")
print(f"standing wave: dose swing = +-{100*swing:.2f} %")
print(f"standing wave: edge swing, unblurred slope = +-{swing/slope0:.2f} nm")
print(f"photons at edge = {photons:.1f} per nm2")
print(f"photon noise, depth-averaged edge rms, no flare = {noise0:.3f} nm")
print(f"photon noise, depth-averaged edge rms, corrected = {noise1:.3f} nm")
print(f"mask linewidth at 4x = {4*linewidth/wavelength:.2f} wavelengths")
print("finished without a failed check")
```

Running it gives:

```
wavelength 248 nm, NA 0.68, sigma 0.6
linewidth 180 nm, pitch 540 nm
flare fraction F = 0.05
flare kernel width = 5.0 um
threshold dose = 8.0 mJ/cm2
edge intensity I_e = 0.2720
mean brightness rho = 0.5670
rho from disc overlap = 0.5670
FFT image, largest difference = 4.2e-06
source mesh, relative slope shift = 6.4e-06
flare background ripple = 0.0e+00
edge intensity with flare = 0.2867
flare-free dose D0 = 29.41 mJ/cm2
linewidth, flare, dose D0 = 173.39 nm
restoring dose D1 = 27.90 mJ/cm2
dose ratio D1/D0 = 0.9486
linewidth, flare, dose D1 = 180.00 nm
log-slope without flare = 17.57 1/um
log-slope with flare at x_e = 15.84 1/um
slope ratio, simulated = 0.9011
slope ratio r, formula = 0.9011
line centre exposure, no flare = 1.59 mJ/cm2
line centre exposure, corrected = 2.22 mJ/cm2
space centre exposure, no flare = 34.03 mJ/cm2
space centre exposure, corrected = 31.46 mJ/cm2
log dose window, no flare = 0.3164
log dose window, corrected = 0.2849
window ratio = 0.9004
dark case: patch half-width = 1.62 um
dark case: rho = 0.1441
dark case: linewidth at D0 = 182.80 nm
dark case: restoring dose = 30.12 mJ/cm2
dark case: dose ratio = 1.0241
dark case: slope ratio = 0.9729
inputs: blur 25 nm, defocus 200 nm
inputs: resist index 1.7, absorbed 0.15
input: substrate reflectance = 0.005
blur: flare-free slope 16.31 1/um, r 0.9056
defocus: flare-free slope 12.82 1/um, r 0.9127
polarisation: flare-free slope 17.00 1/um, r 0.9032
linewidth at D1 if F = 0.06: 178.68 nm
absorption: bottom edge shift = 9.59 nm
standing wave: dose swing = +-1.39 %
standing wave: edge swing, unblurred slope = +-0.79 nm
photons at edge = 99.9 per nm2
photon noise, depth-averaged edge rms, no flare = 0.179 nm
photon noise, depth-averaged edge rms, corrected = 0.197 nm
mask linewidth at 4x = 2.90 wavelengths
finished without a failed check
```
